## Capacitance transients when the pulse fills traps up to the contact

A Schottky contact at $x=0$ bounds n-GaAs in $x>0$, with uniform densities $N_D$ of ionised shallow donors and $N_T\ll N_D$ of EL2. The model treats EL2 as one deep donor level, neutral when filled and positive when empty. The bias rests at −5 V and is pulsed to 0 V, which shrinks the depletion width from $W$ to $W_p$.

Premises: depletion edges are abrupt; the pulse lasts until the traps reach equilibrium; a trap is filled where its level lies below the electron Fermi level, taken as flat from the bulk to the crossing. After the pulse, recapture and hole emission are ignored. The traps do not follow the probe signal, so $C=\varepsilon A/W$.

Filled traps are neutral, so the charge density between crossing and depletion edge is $qN_D$. The crossing therefore lies a distance $\lambda$ inside the edge, with

$$\frac{q^2N_D\lambda^2}{2\varepsilon}=E_F-E_T ,$$

where the energies are those of the neutral bulk. We take $W>\lambda$.

### Wrong attempt

*This attempt contains an error.* The pulse fills traps beyond $W_p-\lambda$, and those below $W-\lambda$ then emit at rate $e_n$. At fixed voltage $\int x\rho\,dx$ is constant, so to first order in $N_T/N_D$

$$N_DW\,\delta W=N_Te^{-e_nt}\int_{W_p-\lambda}^{W-\lambda}x\,dx .$$

With $\Delta C=C(t)-C(\infty)$ and $\Delta C/C=-\delta W/W$,

$$\frac{\Delta C}{C}=-\frac{N_T}{2N_D}\,\frac{(W-\lambda)^2-(W_p-\lambda)^2}{W^2}\,e^{-e_nt}.$$

Take $\varepsilon/\varepsilon_0=$ 12.87 (300 K, Rakita 2019) and these assumed model parameters: $N_D=$ 10¹⁶ cm⁻³, $N_T/N_D=$ 0.02, $E_F-E_T=$ 0.7 eV and a zero-bias band bending of 0.4 V. To leading order, $W=$ 876 nm, $W_p=$ 239 nm and $\lambda=$ 316 nm. The attempt gives $\Delta C(0)/C=$ −0.402%.

### Symptom

A pulse stopping at −0.3 V has $W_p=\lambda$, and the same formula gives −0.410%. The larger pulse to 0 V thus appears to yield a smaller signal, although it cannot leave fewer traps filled.

### Faulty line

The error is the lower limit of the integral. Here $W_p<\lambda$, so $W_p-\lambda$ is negative and lies in the metal, where the model has no traps. Squaring hides the sign and subtracts a spurious contribution.

### Mended derivation

For $W_p<\lambda$ the trap level lies below the Fermi level all the way to the contact during the pulse. Filling starts at $x=0$. In general, the lower limit is

$$x_1=\max(W_p-\lambda,\,0),$$

and the voltage condition becomes

$$N_DW\,\delta W=\frac{N_T}{2}e^{-e_nt}\left[(W-\lambda)^2-x_1^2\right].$$

Hence

$$\boxed{\frac{\Delta C}{C}=-\frac{N_T}{2N_D}\,\frac{(W-\lambda)^2-x_1^2}{W^2}\,e^{-e_nt}}$$

For the pulse to 0 V, $x_1=0$ and

$$\frac{\Delta C}{C}=-\frac{N_T}{2N_D}\left(1-\frac{\lambda}{W}\right)^2e^{-e_nt}.$$

The initial amplitude is −0.410%. In the limit $\lambda/W\to0$ and $W_p/W\to0$, the boxed result at $t=0$ tends to $-N_T/2N_D$.

### Size of the error

The slip lowers the magnitude of the amplitude by the fraction

$$\frac{(\lambda-W_p)^2}{(W-\lambda)^2},$$

which is 1.89% in this model. If $N_T$ is instead inferred from a given amplitude, the wrong formula overestimates it by 1.92%.